# Nodal error of the box scheme on alternating cells: a GaAs Schottky layer

The box scheme for Poisson's equation has a first-order local truncation error on a nonuniform mesh and a second-order error in the nodal potential. This page derives both statements and then uses them to predict how the error responds to five changes of a simulation.

## Model and conventions

A GaAs layer fills $0\le x\le L$. The Schottky metal is at $x=0$, and the potential is fixed at both ends. The layer is taken as fully depleted: its charge density is $qN(x)$ from ionised donors, and mobile carriers are left out. With constant permittivity $\varepsilon=\varepsilon_r\varepsilon_0$,

$$\psi''=f,\qquad f(x)=-\frac{qN(x)}{\varepsilon}.$$

The nodes are $0=x_0<x_1<\dots<x_n=L$, the cell lengths are $h_i=x_i-x_{i-1}$, and $h_{\max}$ is the largest of them. The box of an interior node reaches to the midpoints of its two cells and has length $\omega_i=(h_i+h_{i+1})/2$. Integrating over the box, replacing the slopes at its faces by difference quotients and the source by its nodal value gives

$$(Du)_i\equiv\frac{u_{i+1}-u_i}{h_{i+1}}-\frac{u_i-u_{i-1}}{h_i}=\omega_i f(x_i).$$

The end values $u_0$ and $u_n$ equal those of $\psi$. The nodal error is $e_i=u_i-\psi(x_i)$, and the truncation error is $\tau_i=(D\psi)_i/\omega_i-\psi''(x_i)$. The function $f$ is assumed twice continuously differentiable on the closed interval.

## Local error: first order

Taylor expansion of $\psi$ about $x_i$ gives

$$\tau_i=\frac{h_{i+1}-h_i}{3}\,\psi'''(x_i)+\frac{h_{i+1}^2-h_{i+1}h_i+h_i^2}{12}\,\psi''''(x_i)+\dots$$

The first term vanishes where neighbouring cells are equal. Subtracting the equations for $u$ and $\psi$ gives

$$(De)_i=-\omega_i\tau_i,\qquad e_0=e_n=0.$$

The first-order term enters here as $\omega_i(h_{i+1}-h_i)\psi'''/3=(h_{i+1}^2-h_i^2)\psi'''/6$. This is a difference of squares, so neighbouring contributions largely cancel when the equations are summed. The next section bounds $e_i$ by writing it as a quadrature error.

## Nodal error: second order

Let $G(x,s)$ be the Green's function of $\psi''=f$ with zero end values:

$$G(x,s)=\begin{cases}-s(L-x)/L,& s\le x,\\ -x(L-s)/L,& s\ge x.\end{cases}$$

As a function of $x$, it is linear on each side of $s$ and its slope jumps by 1 at $s$. For $s=x_j$ the kink sits on a node, so $D$ applied to the nodal values $G(x_i,x_j)$ gives 1 at $i=j$ and 0 at the other interior nodes. The continuous Green's function is therefore also the discrete one. Both solutions contain the same linear function that carries the end values, and it drops out of the difference:

$$e_i=\sum_j\omega_j\,G(x_i,x_j)f(x_j)-\int_0^L G(x_i,s)f(s)\,ds .$$

Since $G$ vanishes at $s=0$ and $s=L$, the sum is the trapezoidal rule for $g_i(s)=G(x_i,s)f(s)$. **The nodal error is a quadrature error.** Integrating by parts twice in each cell gives

$$e_i=\sum_k\int_{x_{k-1}}^{x_k}\frac{(s-x_{k-1})(x_k-s)}{2}\,g_i''(s)\,ds .$$

Inside a cell $G$ is linear in $s$, so $g_i''=2\,\partial_sG\,f'+G\,f''$. With $|\partial_sG|\le1$, $|G|\le L/4$ and $\sum_k h_k^3/12\le h_{\max}^2L/12$,

$$|e_i|\le\frac{h_{\max}^2L}{12}\left(2\max|f'|+\frac L4\max|f''|\right).$$

No condition on the ratio of neighbouring cells was used.

## Closed form for alternating cells

Let the cells alternate as $a,b,a,b,\dots$ from the metal, with a whole number of pairs in $L$. Nodes between pairs are *pair nodes*, and the node inside a pair is an *inner node*. Define

$$H=\frac{a+b}2,\qquad \delta=\frac{b-a}{a+b},\qquad Q=a^2-ab+b^2=H^2(1+3\delta^2).$$

If $f$ is a polynomial of degree at most 2, the Taylor expansion of $\tau_i$ ends after the two terms above, and

$$e_i=\frac{Qf''}{24}\,x_i(L-x_i)+m_i,\qquad m_i=\begin{cases}0,&\text{pair node},\\ \dfrac{ab(b-a)}6f'(x_i),&\text{inner node}.\end{cases}$$

To verify this, apply $D$ to each part:

- The quadratic part gives $-HQf''/12$ at every interior node, which balances the second term of $\tau_i$.
- At an inner node, $(Dm)_i=-m_i(1/a+1/b)=-H(b-a)f'(x_i)/3$.
- At a pair node, the neighbours contribute $(b-a)\,[\,b f'(x_i+a)+a f'(x_i-b)\,]/6=H(b-a)f'(x_i)/3$, because the terms in $f''$ cancel. Here the left cell is $b$ and the right cell is $a$, so the sign of the first-order part of $\tau_i$ is reversed too.

The end values are zero, and $D$ with zero end values has a unique solution, so the formula holds. The first-order part of $\tau_i$ produces $m_i$, which is of third order in the cell size. The second-order part produces the smooth error.

## The question

The reference simulation has these data:

- thickness $L=$ 320 nm, cells $a=$ 20 nm and $b=$ 60 nm, hence four pairs;
- $\psi(0)=0$ and $\psi(L)=$ 2 V;
- $\varepsilon_r=$ 12.87, the compiled static value for GaAs at 300 K (Rakita 2019);
- donor profile $N=N_0[1+g(x/L)^2]$ with assumed $N_0=$ 10¹⁶ cm$^{-3}$ and assumed $g=$ 2.

One item is changed at a time, starting from the reference. What happens to the error at $x=L/2$, in sign and size?

1. Both cell lengths are halved.
2. All cells are made equal, with the same number of nodes.
3. The order of the cells is swapped to $b,a,b,a,\dots$
4. The potential $\psi(L)$ is raised to 3 V.
5. The donor profile is made linear, $N=N_0(1+gx/L)$.

## Answer by reasoning

The point $L/2$ is a pair node in each alternating mesh used here, so $m_i=0$ there. The donor density curves upward, which makes $f''$ negative. The reference error is therefore negative: the computed potential lies too low.

1. **Halved cells.** The first-order part of $\tau$ halves. $Q$ falls to a quarter, and so does the nodal error. Its sign stays.
2. **Equal cells.** The first-order part of $\tau$ vanishes, but the nodal error does not. It falls by the factor $1/(1+3\delta^2)$, which is $4/7$ for $\delta=1/2$.
3. **Swapped order.** The first-order part of $\tau$ changes sign. $Q$ is symmetric in $a$ and $b$, so the error at $L/2$ stays. At inner nodes the prefactor of $f'$ in $m_i$ changes sign.
4. **Higher potential.** The end values do not appear in the equation for $e$. The potential changes, and its error stays.
5. **Linear profile.** Now $f''=0$, so the error at $L/2$ vanishes. The slope $f'(L/2)$ is the same for both profiles, so the first-order part of $\tau$ at $L/2$ stays as it was.

## Answer by calculation

Define $V_0=qN_0L^2/\varepsilon$, which is 1.44 V in this model. For the quadratic profile $f''=-2gV_0/L^4$, and the closed form at the middle becomes

$$e(L/2)=-\frac{gV_0}{48}\,\frac{Q}{L^2}.$$

At $L/2$ the left cell is $b$ and the right cell is $a$. The first-order part of the truncation error there is

$$\tau^{(1)}=\frac{a-b}{3}f'(L/2)=\frac{(b-a)\,gV_0}{3L^3}.$$

The table compares the closed form with a direct solution of the linear system $Du=\omega f$, from which the analytic $\psi$ is subtracted.

| Case | $\tau^{(1)}$ at $L/2$ (V/cm²) | $e(L/2)$, closed form (mV) | $e(L/2)$, linear system (mV) |
|---|---|---|---|
| Reference | 1.17 × 10⁸ | −1.64 | −1.64 |
| 1. Halved cells | 5.86 × 10⁷ | −0.410 | −0.410 |
| 2. Equal cells | 0 | −0.937 | −0.937 |
| 3. Swapped order | −1.17 × 10⁸ | −1.64 | −1.64 |
| 4. Higher potential | 1.17 × 10⁸ | −1.64 | −1.64 |
| 5. Linear profile | 1.17 × 10⁸ | 0 | 0, up to rounding |

The inner nodes show the part that $L/2$ hides. In the reference mesh the inner node to the right of the middle is at $x=$ 180 nm, and its error is −2.41 mV. With the order swapped, the corresponding node is at $x=$ 220 nm, with an error of −0.443 mV. The first magnitude is larger because $m_i$ there has the sign of the smooth error; after the swap it has the opposite sign.

For the linear profile, the inner nodes keep the error $m_i=ab(b-a)f'/6$, which is −0.703 mV at each of them. Halving $a$ and $b$ divides this remainder by 8.

## What to take from the comparison

Cases 2 and 5 separate the two errors. In case 2 the first-order truncation term is removed, and a second-order nodal error remains. In case 5 that term is kept at $L/2$, and the nodal error there is zero. The size of $\tau_i$ at a node therefore does not determine the error of the potential at that node. For prescribed smooth charge, constant permittivity and fixed end potentials, the nodal error is bounded by a constant times $h_{\max}^2$. At a fixed number of alternating cells, unequal lengths multiply the smooth error by $1+3\delta^2$ and leave its order unchanged.